# Kinetic Monte Carlo of Polaron Hopping with Dilute Single-Site Traps: a numerical check

```python
"""Polaron hopping with dilute single-site traps: kinetic Monte Carlo test.

Result under test, for a simple cubic lattice with isolated traps:
    D/D0 = f/(1-c) * (1 + c*A(s)),   A(s) = 2(s-1)/(1+(s-1)K),
exact for s = 1 (A = 0), first order in c otherwise.
  D, D0 : long-time diffusivity with and without traps, D0 = a^2 w
  a, w  : site spacing, hop rate from a free site to one free neighbour
  c, b  : trap site fraction, Boltzmann weight exp(E/kT) of a trap of depth E
  f     : equilibrium untrapped fraction (1-c)/(1-c+c*b)
  s     : rate of entering a trap divided by w (exit rate is s*w/b)
  K     : lattice Green function difference G(0,0,0)-G(2,0,0)
Inside the simulation lengths are in units of a and times in units of 1/w.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import i0e, i1e

rng = np.random.default_rng(20240607)
KB_EV = const.k / const.e                      # eV/K

# Round model parameters
SPACING = 0.39e-9                              # m
ATTEMPT = 1.0e13                               # Hz
BARRIER = 0.25                                 # eV
DEPTH = 0.30                                   # eV
PERMITTIVITY = 20.0                            # relative, rough
TEMPERATURES = (500.0, 700.0, 1000.0)          # K
T_MAIN = 700.0                                 # K
SIZE, N_TRAPS, WALKERS = 25, 125, 5000
C = N_TRAPS / SIZE**3
EARLY = [1.0, 9.0, 40.0, 200.0]                # equilibration windows, units 1/w
LATE = [40.0] * 8                              # measuring windows, units 1/w

# Six hops in opposite pairs, then "stay" for walkers whose time is used up
UNIT = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0], [0, -1, 0],
                 [0, 0, 1], [0, 0, -1], [0, 0, 0]])


def neighbour_table(size):
    grid = np.arange(size**3).reshape(size, size, size)
    return np.stack([np.roll(grid, tuple(-v), axis=(0, 1, 2)).ravel()
                     for v in UNIT], axis=1)


def place_traps(neighbour, count):
    """Random traps, no two of them nearest neighbours."""
    trap = np.zeros(len(neighbour), dtype=bool)
    placed = 0
    for i in rng.permutation(len(neighbour)):
        if placed == count:
            break
        if not trap[neighbour[i, :6]].any():
            trap[i] = True
            placed += 1
    assert placed == count
    return trap


def rate_table(neighbour, trap, weight, entry):
    """Hop rates in units of w for the six directions of every site."""
    rate = np.where(trap[neighbour[:, :6]], entry, 1.0)
    rate[trap] = entry / weight
    return rate


def kmc(neighbour, trap, rate, windows):
    """Squared displacement and free-site flag per window and walker,
    and mean hop number per window; all walkers start on free sites."""
    total = rate.sum(axis=1)
    wait = 1.0 / total
    edges = np.ascontiguousarray(
        (np.cumsum(rate, axis=1)[:, :5] / total[:, None]).T)
    flat = neighbour.ravel()
    site = rng.choice(np.flatnonzero(~trap), WALKERS)
    squares, free, hops = [], [], []
    for duration in windows:
        shift = np.zeros((WALKERS, 3), dtype=np.int64)
        left = np.full(WALKERS, duration)
        alive = np.arange(WALKERS)
        count = 0
        while alive.size:
            here, move, time = site[alive], shift[alive], left[alive]
            for _ in range(25):
                time -= rng.standard_exponential(time.size) * wait[here]
                u = rng.random(time.size)
                way = np.zeros(time.size, dtype=np.int64)
                for edge in edges:
                    way += u > edge[here]
                way[time <= 0] = 6
                count += np.count_nonzero(way < 6)
                here = flat[7 * here + way]
                move += UNIT[way]
            site[alive], shift[alive], left[alive] = here, move, time
            alive = alive[time > 0]
        squares.append((shift**2).sum(axis=1))
        free.append(~trap[site])
        hops.append(count / WALKERS)
    return np.array(squares, float), np.array(free, float), np.array(hops)


def late_average(values):
    """Mean over late windows and walkers, standard error between walkers."""
    per_walker = values[len(EARLY):].mean(axis=0)
    return per_walker.mean(), per_walker.std(ddof=1) / np.sqrt(WALKERS)


def bloch_diffusivity(neighbour, trap, weight, entry, k=3e-4):
    """D/D0 from the lowest decay rate of a long density wave."""
    rate = rate_table(neighbour, trap, weight, entry)
    n = len(trap)
    matrix = np.diag(rate.sum(axis=1)).astype(complex)
    for d in range(6):
        target = neighbour[:, d]
        back = rate[target, d ^ 1]
        matrix[np.arange(n), target] -= (np.sqrt(rate[:, d] * back)
                                         * np.exp(1j * k * UNIT[d, 0]))
    low = eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]
    return low / k**2


def free_fraction(weight, c=C):
    return (1 - c) / (1 - c + c * weight)


def filled_free_fraction(weight, density):
    """Untrapped fraction when each site holds at most one polaron."""
    def parts(y):
        return (1 - C) * y / (1 + y), C * weight * y / (1 + weight * y)
    y = np.exp(brentq(lambda q: sum(parts(np.exp(q))) - density, -40, 10,
                      xtol=1e-13))
    return parts(y)[0] / density


def marcus_entry(kt):
    lam = 4 * BARRIER
    return np.exp((BARRIER - (lam - DEPTH)**2 / (4 * lam)) / kt)


K = quad(lambda t: i1e(2 * t) / t * i0e(2 * t)**2, 0, np.inf, limit=200)[0]


def slope(entry):
    return 2 * (entry - 1) / (1 + (entry - 1) * K)


print(f"spacing {SPACING*1e9:.2f} nm, attempt frequency {ATTEMPT:.1e} Hz")
print(f"hop barrier {BARRIER:.2f} eV, trap depth {DEPTH:.2f} eV")
print(f"lattice {SIZE}^3 sites, {N_TRAPS} traps, trap fraction {C:.4f}")
print(f"walkers {WALKERS}, equilibration {sum(EARLY):.0f}/w, "
      f"measurement {len(LATE)} windows of {LATE[0]:.0f}/w")

# Master equation: exact law for several random traps, then A(s) for one trap
kt_main = KB_EV * T_MAIN
b_main = np.exp(DEPTH / kt_main)
small = neighbour_table(10)
several = place_traps(small, 8)
c_small = several.mean()
eigen = bloch_diffusivity(small, several, b_main, 1.0)
law = free_fraction(b_main, c_small) / (1 - c_small)
assert abs(eigen / law - 1) < 1e-5
print(f"master equation, 8 traps in 10^3, s=1: D/D0 {eigen:.6f}, law {law:.6f}")
single = place_traps(small, 1)
c_one = single.mean()
print(f"K = {K:.6f}; A(0) = {-2/(1-K):.3f}, A(infinity) = {2/K:.3f}")
for entry in (0.1, marcus_entry(kt_main), 100.0):
    eigen = bloch_diffusivity(small, single, b_main, entry)
    measured = (eigen * (1 - c_one + c_one * b_main) - 1) / c_one
    # one trap per cell leaves a relative error of order c*A/3
    assert abs(measured / slope(entry) - 1) < 0.015
    print(f"s={entry:.3f}: A from master equation {measured:.3f}, "
          f"formula {slope(entry):.3f}")

# Kinetic Monte Carlo at several temperatures, s = 1
lattice = neighbour_table(SIZE)
traps = place_traps(lattice, N_TRAPS)
for temperature in TEMPERATURES:
    kt = KB_EV * temperature
    b = np.exp(DEPTH / kt)
    f = free_fraction(b)
    w = ATTEMPT * np.exp(-BARRIER / kt)
    d0 = SPACING**2 * w * 1e4                  # cm2/s
    squares, free, hops = kmc(lattice, traps,
                              rate_table(lattice, traps, b, 1.0), EARLY + LATE)
    msd, msd_err = late_average(squares)
    ratio, err = msd / (6 * LATE[0]), msd_err / (6 * LATE[0])
    f_kmc, f_err = late_average(free)
    per_hop = msd / hops[len(EARLY):].mean()
    assert err / ratio < 0.04
    assert abs(ratio - f / (1 - C)) < 4 * err
    assert abs(f_kmc - f) < 4 * f_err
    assert abs(per_hop - 1) < 4 * err / ratio
    print(f"T={temperature:.0f} K: kT {kt:.5f} eV, b {b:.2f}, w {w:.3e} 1/s")
    print(f"  untrapped fraction: formula {f:.4f}, KMC {f_kmc:.4f} +- {f_err:.4f}")
    print(f"  D/D0: formula {f/(1-C):.4f}, KMC {ratio:.4f} +- {err:.4f}")
    print(f"  <R^2>/(a^2 <n>) {per_hop:.4f}, hops per walker {hops.sum():.0f}")
    print(f"  D0 {d0:.3e} cm2/s, D {d0*f/(1-C):.3e} cm2/s")
    print(f"  mobility: no traps {d0/kt:.3e}, with traps "
          f"{d0*f/(1-C)/kt:.3e} cm2/Vs")
    if temperature == T_MAIN:
        early = squares[:len(EARLY)].mean(axis=1) / (6 * np.array(EARLY))
        early_err = (squares[:len(EARLY)].std(axis=1) / np.sqrt(WALKERS)
                     / (6 * np.array(EARLY)))
        assert early[0] > 0.9 and early[0] - ratio > 10 * early_err[0]
        ends = np.cumsum(EARLY) / w * 1e12     # ps
        for start, end, value, e in zip(np.r_[0, ends], ends, early, early_err):
            print(f"  window {start:.1f}-{end:.1f} ps: "
                  f"D/D0 {value:.3f} +- {e:.3f}")

# Marcus-type entry into the traps
s_main = marcus_entry(kt_main)
squares, free, hops = kmc(lattice, traps,
                          rate_table(lattice, traps, b_main, s_main),
                          EARLY + LATE)
msd, msd_err = late_average(squares)
ratio, err = msd / (6 * LATE[0]), msd_err / (6 * LATE[0])
f_kmc, f_err = late_average(free)
f_main = free_fraction(b_main)
predicted = f_main / (1 - C) * (1 + C * slope(s_main))
per_hop = msd / hops[len(EARLY):].mean()
per_hop_law = (1 + C * slope(s_main)) / (1 + 2 * C * (s_main - 1))
assert abs(ratio - predicted) < 4 * err
assert abs(f_kmc - f_main) < 4 * f_err
assert abs(per_hop - per_hop_law) < 4 * err / ratio
print(f"Marcus entry, {T_MAIN:.0f} K, s={s_main:.3f}: D/D0 formula "
      f"{predicted:.4f}, KMC {ratio:.4f} +- {err:.4f}")
print(f"  untrapped fraction KMC {f_kmc:.4f} +- {f_err:.4f}")
print(f"  <R^2>/(a^2 <n>): formula {per_hop_law:.4f}, KMC {per_hop:.4f}")

# Size of neglected effects
print(f"Neglected effects (relative permittivity {PERMITTIVITY:.0f}, rough):")
coulomb = const.e / (4 * np.pi * const.epsilon_0 * PERMITTIVITY)   # eV m
shell_energy = coulomb / SPACING
print(f"  Coulomb energy one site from a charged trap {shell_energy:.3f} eV")
for temperature in TEMPERATURES:
    kt = KB_EV * temperature
    b = np.exp(DEPTH / kt)
    shell = 6 * np.exp(shell_energy / kt)
    charged = (1 - 7 * C) / (1 - 7 * C + C * (b + shell))
    x = const.h * ATTEMPT / const.e / (4 * kt)
    quantum = np.exp(BARRIER / kt * (1 - np.tanh(x) / x))
    print(f"  {temperature:.0f} K: Marcus entry changes D by "
          f"{100*C*slope(marcus_entry(kt)):.1f} %, quantum lattice: w x {quantum:.3f}")
    print(f"    charged trap: shell/trap weight {shell/b:.2f}, "
          f"untrapped fraction {charged:.3f}")
    print(f"    untrapped fraction at 1e-4 and 1e-2 polarons per site: "
          f"{filled_free_fraction(b, 1e-4):.4f}, {filled_free_fraction(b, 1e-2):.4f}")
repulsion = coulomb / (SPACING * 1e-4**(-1 / 3))
print(f"  repulsion at mean distance, 1e-4 per site: {repulsion:.4f} eV")
low, high = (free_fraction(np.exp((DEPTH + d) / kt_main)) for d in (0.05, -0.05))
print(f"  {T_MAIN:.0f} K, depth +0.05 / -0.05 eV: untrapped fraction "
      f"{low:.3f} / {high:.3f}")
print("OK")
```

Output:

```
spacing 0.39 nm, attempt frequency 1.0e+13 Hz
hop barrier 0.25 eV, trap depth 0.30 eV
lattice 25^3 sites, 125 traps, trap fraction 0.0080
walkers 5000, equilibration 250/w, measurement 8 windows of 40/w
master equation, 8 traps in 10^3, s=1: D/D0 0.465528, law 0.465528
K = 0.209842; A(0) = -2.531, A(infinity) = 9.531
s=0.100: A from master equation -2.220, formula -2.219
s=8.279: A from master equation 5.771, formula 5.760
s=100.000: A from master equation 9.122, formula 9.093
T=500 K: kT 0.04309 eV, b 1056.49, w 3.021e+10 1/s
  untrapped fraction: formula 0.1050, KMC 0.1039 +- 0.0018
  D/D0: formula 0.1059, KMC 0.1067 +- 0.0020
  <R^2>/(a^2 <n>) 1.0131, hops per walker 499
  D0 4.595e-05 cm2/s, D 4.865e-06 cm2/s
  mobility: no traps 1.066e-03, with traps 1.129e-04 cm2/Vs
T=700 K: kT 0.06032 eV, b 144.51, w 1.585e+11 1/s
  untrapped fraction: formula 0.4618, KMC 0.4614 +- 0.0027
  D/D0: formula 0.4655, KMC 0.4564 +- 0.0031
  <R^2>/(a^2 <n>) 0.9882, hops per walker 1641
  D0 2.411e-04 cm2/s, D 1.122e-04 cm2/s
  mobility: no traps 3.997e-03, with traps 1.861e-03 cm2/Vs
  window 0.0-6.3 ps: D/D0 0.960 +- 0.013
  window 6.3-63.1 ps: D/D0 0.842 +- 0.011
  window 63.1-315.4 ps: D/D0 0.574 +- 0.009
  window 315.4-1577.1 ps: D/D0 0.466 +- 0.006
T=1000 K: kT 0.08617 eV, b 32.50, w 5.496e+11 1/s
  untrapped fraction: formula 0.7923, KMC 0.7909 +- 0.0020
  D/D0: formula 0.7987, KMC 0.7902 +- 0.0035
  <R^2>/(a^2 <n>) 0.9899, hops per walker 2738
  D0 8.360e-04 cm2/s, D 6.677e-04 cm2/s
  mobility: no traps 9.701e-03, with traps 7.748e-03 cm2/Vs
Marcus entry, 700 K, s=8.279: D/D0 formula 0.4870, KMC 0.4849 +- 0.0026
  untrapped fraction KMC 0.4604 +- 0.0026
  <R^2>/(a^2 <n>): formula 0.9370, KMC 0.9358
Neglected effects (relative permittivity 20, rough):
  Coulomb energy one site from a charged trap 0.185 eV
  500 K: Marcus entry changes D by 6.0 %, quantum lattice: w x 1.115
    charged trap: shell/trap weight 0.41, untrapped fraction 0.073
    untrapped fraction at 1e-4 and 1e-2 polarons per site: 0.1061, 0.3637
  700 K: Marcus entry changes D by 4.6 %, quantum lattice: w x 1.041
    charged trap: shell/trap weight 0.89, untrapped fraction 0.302
    untrapped fraction at 1e-4 and 1e-2 polarons per site: 0.4635, 0.6193
  1000 K: Marcus entry changes D by 3.2 %, quantum lattice: w x 1.014
    charged trap: shell/trap weight 1.57, untrapped fraction 0.585
    untrapped fraction at 1e-4 and 1e-2 polarons per site: 0.7927, 0.8281
  repulsion at mean distance, 1e-4 per site: 0.0086 eV
  700 K, depth +0.05 / -0.05 eV: untrapped fraction 0.272 / 0.663
OK
```
